# Gauge freedom, canonical forms and Schmidt coefficients of matrix product states: a numerical check

```python
"""
Result under test: an open-boundary matrix product state
    psi(s1..sL) = A_1^{s1} A_2^{s2} ... A_L^{sL}
keeps its state under A_j -> X_{j-1}^{-1} A_j X_j.  It can be written as
    (left-isometric tensors A) (bond matrix C_j) (right-isometric tensors B).
The singular values of C_j are the Schmidt coefficients at bond j, and a
one-site expectation value needs only the centre tensor M_j = C_{j-1} B_j.
Tensors are stored as arrays [left bond, site state, right bond].
References are computed from the full state vector.
Hubbard energies are in units of the hopping t.
"""
import numpy as np
import scipy.sparse as sp

rng = np.random.default_rng(7)


def cgauss(*shape):
    return rng.normal(size=shape) + 1j * rng.normal(size=shape)


def left_block(tensors):
    """Matrix [states of the left sites, bond]."""
    block = np.ones((1, 1))
    for T in tensors:
        block = np.tensordot(block, T, (1, 0)).reshape(-1, T.shape[2])
    return block


def right_block(tensors):
    """Matrix [bond, states of the right sites]."""
    block = np.ones((1, 1))
    for T in reversed(tensors):
        block = np.tensordot(T, block, (2, 0)).reshape(T.shape[0], -1)
    return block


def gauge_transform(tensors, X):
    return [np.einsum('ab,bsc,cd->asd', np.linalg.inv(X[j]), T, X[j + 1],
                      optimize=True) for j, T in enumerate(tensors)]


def random_gauges(tensors):
    """Invertible, well-conditioned matrices on the inner bonds."""
    inner = [np.eye(T.shape[2]) + 0.3 * cgauss(T.shape[2], T.shape[2])
             / np.sqrt(2 * T.shape[2]) for T in tensors[:-1]]
    return [np.eye(1)] + inner + [np.eye(1)]


def canonical(tensors):
    """Return norm, left tensors A, right tensors B, centres M, bonds C."""
    B, carry = [], np.eye(1)
    for T in reversed(tensors):
        W = np.tensordot(T, carry, (2, 0))
        Q, R = np.linalg.qr(W.reshape(W.shape[0], -1).conj().T)
        B.insert(0, Q.conj().T.reshape(-1, W.shape[1], W.shape[2]))
        carry = R.conj().T
    norm = abs(carry[0, 0])
    A, M, C = [], [], [carry / norm]
    for T in B:
        W = np.tensordot(C[-1], T, (1, 0))
        M.append(W)
        Q, R = np.linalg.qr(W.reshape(-1, W.shape[2]))
        A.append(Q.reshape(W.shape[0], W.shape[1], -1))
        C.append(R)
    return norm, A, B, M, C


def mps_from_vector(psi, d, L):
    """Minimal left-isometric tensors by successive decompositions."""
    tensors, rest = [], psi.reshape(1, -1)
    for _ in range(L - 1):
        U, S, Vh = np.linalg.svd(rest.reshape(rest.shape[0] * d, -1),
                                 full_matrices=False)
        k = int(np.sum(S > 1e-10 * S[0]))
        tensors.append(U[:, :k].reshape(-1, d, k))
        rest = S[:k, None] * Vh[:k]
    return tensors + [rest.reshape(-1, d, 1)]


def merge(tensors):
    T = tensors[0]
    for N in tensors[1:]:
        T = np.tensordot(T, N, (2, 0)).reshape(T.shape[0], -1, N.shape[2])
    return T


def expectation(T, op):
    return np.einsum('asb,st,atb->', T.conj(), op, T, optimize=True).real


def vector_expectation(psi, op, first, span, d, L):
    """Expectation of op on sites first..first+span-1 from the full vector."""
    V = psi.reshape(d**first, d**span, d**(L - first - span))
    return np.vdot(V, np.einsum('st,atb->asb', op, V)).real


def schmidt_from_vector(psi, rows):
    return np.linalg.svd(psi.reshape(rows, -1), compute_uv=False)


def check_canonical(psi, A, B, M, C, d):
    """Orthonormal blocks, reconstruction and Schmidt values at all bonds."""
    L = len(A)
    for T in A:
        G = np.einsum('asb,asc->bc', T.conj(), T)
        assert np.allclose(G, np.eye(len(G)), atol=1e-10)
    for T in B:
        G = np.einsum('asb,csb->ac', T, T.conj())
        assert np.allclose(G, np.eye(len(G)), atol=1e-10)
    for j in range(1, L):
        left, right = left_block(A[:j]), right_block(B[j:])
        assert np.allclose(left.conj().T @ left, np.eye(left.shape[1]))
        assert np.allclose(right @ right.conj().T, np.eye(right.shape[0]))
        assert np.allclose((left @ C[j] @ right).ravel(), psi, atol=1e-9)
        s = np.linalg.svd(C[j], compute_uv=False)
        ref = schmidt_from_vector(psi, d**j)
        assert np.allclose(s[:len(ref)], ref[:len(s)], atol=1e-9)
        assert np.all(ref[len(s):] < 1e-9)
        assert np.allclose(M[j], np.tensordot(A[j], C[j + 1], (2, 0)))


# ---------- general statements on a random complex chain ----------
d, L = 3, 5
dims = [1, 3, 4, 4, 3, 1]
raw = [cgauss(dims[j], d, dims[j + 1]) for j in range(L)]
vec = left_block(raw).ravel()
for j in range(1, L):
    assert np.linalg.matrix_rank(vec.reshape(d**j, -1)) == dims[j]
scrambled = gauge_transform(raw, random_gauges(raw))
gauge_error = (np.linalg.norm(left_block(scrambled).ravel() - vec)
               / np.linalg.norm(vec))
assert gauge_error < 1e-11
norm, A, B, M, C = canonical(scrambled)
assert np.isclose(norm, np.linalg.norm(vec))
psi = vec / np.linalg.norm(vec)
check_canonical(psi, A, B, M, C, d)

for j in range(L):
    H1 = cgauss(d, d)
    H1 = H1 + H1.conj().T
    assert np.isclose(expectation(M[j], H1),
                      vector_expectation(psi, H1, j, 1, d, L))
H3 = cgauss(d**3, d**3)
H3 = H3 + H3.conj().T
assert np.isclose(expectation(merge([M[1], B[2], B[3]]), H3),
                  vector_expectation(psi, H3, 1, 3, d, L))

# wholly left-isometric chain: right Gram matrix holds squared coefficients
for j in range(1, L):
    R = right_block(A[j:])
    ev = np.linalg.eigvalsh(R @ R.conj().T)[::-1]
    ref = schmidt_from_vector(psi, d**j)[:len(ev)]
    assert np.allclose(ev, ref**2, atol=1e-10)


def connecting_gauges(T1, T2):
    inner = [np.linalg.pinv(left_block(T1[:j])) @ left_block(T2[:j])
             for j in range(1, len(T1))]
    return [np.eye(1)] + inner + [np.eye(1)]


# converse: independently built minimal forms are related by a gauge
other = mps_from_vector(vec, d, L)
X = connecting_gauges(raw, other)
converse_error = max(np.abs(P - Q).max() for P, Q in
                     zip(gauge_transform(raw, X), other))
assert converse_error < 1e-8
# between two left-isometric minimal forms that gauge is unitary
other = mps_from_vector(left_block(A).ravel(), d, L)
X = connecting_gauges(A, other)
for P, Q in zip(gauge_transform(A, X), other):
    assert np.allclose(P, Q, atol=1e-9)
unitary_error = max(np.abs(x.conj().T @ x - np.eye(len(x))).max() for x in X)
assert unitary_error < 1e-9

# without minimal bonds the converse fails: ranks differ, the state does not
first = np.zeros((1, 2, 2))
first[0, :, 0] = [0.6, 0.8]
last1 = np.array([[1.0, 0.0], [0.0, 0.0]]).reshape(2, 2, 1)
last2 = np.array([[1.0, 0.0], [0.0, 1.0]]).reshape(2, 2, 1)
assert np.allclose(left_block([first, last1]), left_block([first, last2]))
pad_ranks = [int(np.linalg.matrix_rank(T[:, :, 0])) for T in (last1, last2)]
assert pad_ranks[0] != pad_ranks[1]

print("RANDOM CHAIN (5 sites, 3 states per site)")
print(f"relative state change under gauge: {gauge_error:.0e}")
print(f"largest error of recovered gauge relation: {converse_error:.0e}")
print(f"largest deviation from unitarity: {unitary_error:.0e}")
print("padded product state, ranks of last tensor:", *pad_ranks)

# ---------- one spinless electron on four sites ----------
amp = np.array([1.0, 2.0, 2.0, 4.0])
n_site = np.diag([0.0, 1.0])


def electron_tensor(diag_empty, hop):
    T = np.zeros((2, 2, 2))
    T[:, 0, :] = np.diag(diag_empty)
    T[0, 1, 1] = hop
    return T


def close_ends(tensors):
    out = list(tensors)
    out[0], out[-1] = out[0][:1], out[-1][:, :, 1:]
    return out


raw1 = close_ends([electron_tensor([1, 1], a) for a in amp])
vec1 = left_block(raw1).ravel()
direct = np.zeros(16)
for j in range(4):
    direct[2**(3 - j)] = amp[j]
assert np.allclose(vec1, direct)
norm1, A1, B1, M1, C1 = canonical(raw1)
assert np.isclose(norm1, np.linalg.norm(direct))
psi1 = direct / np.linalg.norm(direct)
check_canonical(psi1, A1, B1, M1, C1, 2)

c = amp / np.linalg.norm(amp)
P = np.concatenate([[0], np.cumsum(c**2)])
Q = np.concatenate([np.cumsum(c[::-1]**2)[::-1], [0]])
Aform = close_ends([electron_tensor([1, np.sqrt(P[j] / P[j + 1])],
                                    c[j] / np.sqrt(P[j + 1]))
                    for j in range(4)])
Bform = close_ends([electron_tensor([np.sqrt(Q[j + 1] / Q[j]), 1],
                                    c[j] / np.sqrt(Q[j])) for j in range(4)])
Cform = ([np.eye(1)] + [np.diag(np.sqrt([Q[j], P[j]])) for j in (1, 2, 3)]
         + [np.eye(1)])
Mform = [np.tensordot(Cform[j], Bform[j], (1, 0)) for j in range(4)]
check_canonical(psi1, Aform, Bform, Mform, Cform, 2)
occ1 = [expectation(T, n_site) for T in M1]
assert np.allclose(occ1, c**2)


def naive_occupation(T):
    return expectation(T, n_site) / expectation(T, np.eye(2))


wrong_raw, wrong_left = naive_occupation(raw1[2]), naive_occupation(Aform[2])
assert abs(wrong_raw - c[2]**2) > 0.01 and abs(wrong_left - c[2]**2) > 0.01

print("ONE ELECTRON ON FOUR SITES (dimensionless)")
print("unnormalised amplitudes:", *amp)
print(f"norm from the sweep: {norm1:.4f}")
print("P_1..P_3:", *[f"{x:.4f}" for x in P[1:4]])
for j in (1, 2, 3):
    s = np.linalg.svd(C1[j], compute_uv=False)
    print(f"Schmidt coefficients, bond {j}:", *[f"{x:.4f}" for x in s])
for name, T in (("left A_3", Aform[2]), ("right B_3", Bform[2]),
                ("centre M_3", Mform[2])):
    print(f"{name}: empty diagonal {T[0, 0, 0]:.4f} {T[1, 0, 1]:.4f},"
          f" filled (1,2) {T[0, 1, 1]:.4f}")
print("occupations from centre tensors:", *[f"{x:.4f}" for x in occ1])
print(f"site 3 wrongly from raw tensor: {wrong_raw:.4f}")
print(f"site 3 wrongly from left tensor: {wrong_left:.4f}")

# ---------- six-site Hubbard chain ----------
Ls, t, U = 6, 1.0, 4.0
eps = np.array([0.0, -1.0, 0.0, 0.0, 0.0, 0.0])
a = np.array([[0.0, 1.0], [0.0, 0.0]])
Z = np.diag([1.0, -1.0])
a_spin = [np.kron(a, np.eye(2)), np.kron(Z, a)]
parity = np.kron(Z, Z)
n_spin = [x.T @ x for x in a_spin]
n_tot, n_double = n_spin[0] + n_spin[1], n_spin[0] @ n_spin[1]


def annihilator(j, spin):
    op = sp.identity(1, format='csr')
    for k in range(Ls):
        local = parity if k < j else (a_spin[spin] if k == j else np.eye(4))
        op = sp.kron(op, sp.csr_matrix(local), format='csr')
    return op


ann = [[annihilator(j, s) for s in (0, 1)] for j in range(Ls)]
num = [[(x.T @ x).tocsr() for x in pair] for pair in ann]
count = [sum(num[j][s].diagonal() for j in range(Ls)) for s in (0, 1)]
sector = np.where(np.isclose(count[0], 3) & np.isclose(count[1], 3))[0]


def sector_hamiltonian(repulsion):
    H = sp.csr_matrix((4**Ls, 4**Ls))
    for j in range(Ls):
        H = H + repulsion * (num[j][0] @ num[j][1])
        H = H + eps[j] * (num[j][0] + num[j][1])
        if j < Ls - 1:
            for s in (0, 1):
                hop = ann[j][s].T @ ann[j + 1][s]
                H = H - t * (hop + hop.T)
    return H.tocsr()[sector][:, sector].toarray()


# without repulsion the energy is a sum of orbital energies
orbital = np.linalg.eigvalsh(np.diag(eps) - t * np.eye(Ls, k=1)
                             - t * np.eye(Ls, k=-1))
free = np.linalg.eigvalsh(sector_hamiltonian(0.0))[0]
assert np.isclose(free, 2 * orbital[:3].sum())

levels, states = np.linalg.eigh(sector_hamiltonian(U))
assert levels[1] - levels[0] > 1e-6
ground = np.zeros(4**Ls)
ground[sector] = states[:, 0]
start = mps_from_vector(ground, 4, Ls)
mixed_up = gauge_transform(start, random_gauges(start))
normh, Ah, Bh, Mh, Ch = canonical(mixed_up)
assert np.isclose(normh, 1.0)
check_canonical(ground, Ah, Bh, Mh, Ch, 4)

occ = [expectation(T, n_tot) for T in Mh]
dbl = [expectation(T, n_double) for T in Mh]
for j in range(Ls):
    n_diag = num[j][0].diagonal(), num[j][1].diagonal()
    assert np.isclose(occ[j], np.sum(ground**2 * (n_diag[0] + n_diag[1])))
    assert np.isclose(dbl[j], np.sum(ground**2 * n_diag[0] * n_diag[1]))

hop2 = sum(np.kron(x.T @ parity, x) for x in a_spin)
hop2 = -t * (hop2 + hop2.T)
e_hop = [expectation(merge([Mh[j], Bh[j + 1]]), hop2) for j in range(Ls - 1)]
e_sites = U * sum(dbl) + float(np.dot(eps, occ))
e_mps = sum(e_hop) + e_sites
assert np.isclose(e_mps, levels[0], atol=1e-9)


def entropy(p):
    p = p[p > 1e-15]
    return float(-np.sum(p * np.log(p)))


entropies = []
for j in range(1, Ls):
    s = np.linalg.svd(Ch[j], compute_uv=False)
    entropies.append(entropy(s**2))
    block = ground.reshape(4**j, -1)
    small = block @ block.T if j <= 3 else block.T @ block
    assert np.isclose(entropies[-1], entropy(np.linalg.eigvalsh(small)),
                      atol=1e-8)
middle = np.linalg.svd(Ch[3], compute_uv=False)

print("HUBBARD CHAIN (energies in units of t)")
print(f"sites {Ls}, t = {t}, U = {U}, electrons per spin 3")
print("site energies:", *eps)
print("states in the sector:", len(sector))
print("bond dimensions:", *[T.shape[2] for T in start[:-1]])
print(f"ground energy, diagonalization: {levels[0]:.8f}")
print(f"ground energy, centre sweep: {e_mps:.8f}")
print(f"hopping part: {sum(e_hop):.6f}")
print(f"on-site part: {e_sites:.6f}")
print(f"gap to next state in sector: {levels[1] - levels[0]:.4f}")
print("occupations:", *[f"{x:.4f}" for x in occ])
print("double occupancies:", *[f"{x:.4f}" for x in dbl])
print("middle bond, 8 largest Schmidt coefficients:")
print(*[f"{x:.4f}" for x in middle[:8]])
print(f"sum of their squares: {np.sum(middle[:8]**2):.6f}")
print(f"sum of all squares: {np.sum(middle**2):.6f}")
print("entropies, bonds 1-5 (nats):", *[f"{x:.4f}" for x in entropies])
print("every check passed")
```

Output:

```
RANDOM CHAIN (5 sites, 3 states per site)
relative state change under gauge: 5e-16
largest error of recovered gauge relation: 2e-13
largest deviation from unitarity: 2e-15
padded product state, ranks of last tensor: 1 2
ONE ELECTRON ON FOUR SITES (dimensionless)
unnormalised amplitudes: 1.0 2.0 2.0 4.0
norm from the sweep: 5.0000
P_1..P_3: 0.0400 0.2000 0.3600
Schmidt coefficients, bond 1: 0.9798 0.2000
Schmidt coefficients, bond 2: 0.8944 0.4472
Schmidt coefficients, bond 3: 0.8000 0.6000
left A_3: empty diagonal 1.0000 0.7454, filled (1,2) 0.6667
right B_3: empty diagonal 0.8944 1.0000, filled (1,2) 0.4472
centre M_3: empty diagonal 0.8000 0.4472, filled (1,2) 0.4000
occupations from centre tensors: 0.0400 0.1600 0.1600 0.6400
site 3 wrongly from raw tensor: 0.6667
site 3 wrongly from left tensor: 0.2222
HUBBARD CHAIN (energies in units of t)
sites 6, t = 1.0, U = 4.0, electrons per spin 3
site energies: 0.0 -1.0 0.0 0.0 0.0 0.0
states in the sector: 400
bond dimensions: 4 16 64 16 4
ground energy, diagonalization: -4.13250487
ground energy, centre sweep: -4.13250487
hopping part: -5.270940
on-site part: 1.138435
gap to next state in sector: 0.3989
occupations: 0.9477 1.0815 0.9821 0.9924 0.9979 0.9983
double occupancies: 0.0514 0.1481 0.0914 0.0949 0.0978 0.0713
middle bond, 8 largest Schmidt coefficients:
0.6522 0.6522 0.2795 0.2600 0.0274 0.0274 0.0195 0.0195
sum of their squares: 0.998633
sum of all squares: 1.000000
entropies, bonds 1-5 (nats): 1.1154 0.6983 1.1374 0.6784 1.1059
every check passed
```
